# Why a series stack of linear dielectrics cannot beat its best layer: test program

```python
"""Result under test: a series stack of linear dielectrics, each keeping its own
permittivity and breakdown field, has u_stack <= max(u_i), where
u_i = eps_i*E_i^2/2 is the maximum energy density of material i.
With D_i = eps_i*E_i, D* = min(D_i) and volume fractions f_i,
u_stack = sum f_i*u_i*(D*/D_i)^2 when the interfaces carry no free charge.
Independent road: solve the discretized Poisson equation, raise the voltage to
the first breakdown, and integrate the charging work V dQ.
All internal quantities are in SI units; densities are per dielectric volume.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

EPS0, Q, HBAR = const.epsilon_0, const.e, const.hbar
NM, MVCM, UCCM2, JCM3 = 1e-9, 1e8, 1e-2, 1e6
CELLS = 4
rng = np.random.default_rng(12)


def solve_stack(voltage, d, eps_r, sheet=None):
    """Return cell fields and charge per area on the high-voltage electrode."""
    width = np.repeat(d / CELLS, CELLS)
    eps = EPS0 * np.repeat(eps_r, CELLS)
    g = eps / width
    matrix = np.diag(g[:-1] + g[1:])
    matrix -= np.diag(g[1:-1], 1) + np.diag(g[1:-1], -1)
    rhs = np.zeros(len(g) - 1)
    rhs[0] = g[0] * voltage
    if sheet is not None:
        rhs[CELLS - 1::CELLS] += sheet
    inner = np.linalg.solve(matrix, rhs)
    potential = np.concatenate(([voltage], inner, [0.0]))
    field = -np.diff(potential) / width
    return field, eps[0] * field[0]


def work_density(v_start, v_end, d, eps_r, sheet=None):
    """Work delivered to the stack between two voltages, per volume."""
    volts = np.linspace(v_start, v_end, 11)
    charge = [solve_stack(v, d, eps_r, sheet)[1] for v in volts]
    return trapezoid(volts, charge) / d.sum()


def first_breakdown(d, eps_r, e_bd):
    """Return voltage and energy density at the first layer breakdown."""
    limit = np.repeat(e_bd, CELLS)

    def margin(v):
        return np.max(solve_stack(v, d, eps_r)[0] / limit) - 1.0

    v_max = brentq(margin, 0.0, 1.01 * np.sum(e_bd * d), xtol=1e-13)
    return v_max, work_density(0.0, v_max, d, eps_r)


def formula_density(d, eps_r, e_bd):
    d_lim = EPS0 * eps_r * e_bd
    u_own = d_lim * e_bd / 2
    return np.sum(d / d.sum() * u_own * (d_lim.min() / d_lim) ** 2)


# Random stacks, from nearly equal materials to very different ones.
largest_ratio, largest_error = 0.0, 0.0
for _ in range(300):
    count = rng.integers(2, 6)
    spread = 10 ** rng.uniform(-2, 0)
    d = rng.uniform(1, 10, count) * NM
    eps_r = 15 * np.exp(spread * rng.normal(size=count))
    e_bd = 5 * MVCM * np.exp(spread * rng.normal(size=count))
    u_num = first_breakdown(d, eps_r, e_bd)[1]
    films = [first_breakdown(d[i:i+1], eps_r[i:i+1], e_bd[i:i+1])[1]
             for i in range(count)]
    largest_ratio = max(largest_ratio, u_num / max(films))
    error = abs(u_num / formula_density(d, eps_r, e_bd) - 1)
    largest_error = max(largest_error, error)
assert largest_error < 1e-8
assert largest_ratio < 1.0

# Equality: identical layers reach it; equal u alone or equal D alone does not.
d2 = np.array([5.0, 5.0]) * NM


def ratio_to_best(eps_r, e_bd):
    best = np.max(EPS0 * eps_r * e_bd ** 2 / 2)
    return first_breakdown(d2, eps_r, e_bd)[1] / best


same = ratio_to_best(np.array([10., 10.]), np.array([6., 6.]) * MVCM)
equal_u = ratio_to_best(np.array([10., 40.]), np.array([6., 3.]) * MVCM)
equal_d = ratio_to_best(np.array([10., 20.]), np.array([6., 3.]) * MVCM)
assert abs(same - 1) < 1e-9 and equal_u < 0.99 and equal_d < 0.99

# Fixed interface charge: recoverable work stays below the best film.
largest_recovered = 0.0
for _ in range(200):
    count = rng.integers(2, 6)
    d = rng.uniform(1, 10, count) * NM
    eps_r = rng.uniform(4, 40, count)
    e_bd = rng.uniform(2, 10, count) * MVCM
    wanted = e_bd * rng.uniform(-1, 1, count)
    sheet = np.diff(EPS0 * eps_r * wanted)
    voltage = np.sum(wanted * d)
    field = solve_stack(voltage, d, eps_r, sheet)[0]
    assert np.allclose(field[::CELLS], wanted, rtol=1e-7, atol=1.0)
    recovered = -work_density(voltage, 0.0, d, eps_r, sheet)
    stored = np.sum(d * EPS0 * eps_r * field[::CELLS] ** 2 / 2) / d.sum()
    assert recovered <= stored * (1 + 1e-9)
    best = np.max(EPS0 * eps_r * e_bd ** 2 / 2)
    largest_recovered = max(largest_recovered, recovered / best)
assert largest_recovered < 1.0


def nonlinear_density(frac, eps_r, e_bd, beta):
    """Lossless layers with D = eps*E*(1 + beta*E^2); stack and film limits."""
    e_grid = [np.linspace(0, e, 4001) for e in e_bd]
    d_grid = [EPS0 * k * (e + b * e ** 3)
              for k, e, b in zip(eps_r, e_grid, beta)]
    common = np.linspace(0, min(x[-1] for x in d_grid), 4001)
    mean_field = sum(f * np.interp(common, x, e)
                     for f, x, e in zip(frac, d_grid, e_grid))
    films = [trapezoid(e, x) for e, x in zip(e_grid, d_grid)]
    return trapezoid(mean_field, common), np.array(films)


largest_nonlinear = 0.0
for _ in range(200):
    frac = rng.dirichlet(np.ones(3))
    eps_r = rng.uniform(4, 40, 3)
    e_bd = rng.uniform(2, 10, 3) * MVCM
    beta = rng.uniform(-0.3, 1.0, 3) / e_bd ** 2
    u_non, films = nonlinear_density(frac, eps_r, e_bd, beta)
    largest_nonlinear = max(largest_nonlinear, u_non / films.max())
assert largest_nonlinear < 1.0

# Worked example: layer H first, layer A second.
d = np.array([6.0, 4.0]) * NM
eps_r = np.array([20.0, 9.0])
e_bd = np.array([5.0, 8.0]) * MVCM
frac = d / d.sum()
d_lim = EPS0 * eps_r * e_bd
u_own = d_lim * e_bd / 2
v_max, u_stack = first_breakdown(d, eps_r, e_bd)
field, d_star = solve_stack(v_max, d, eps_r)
e_op = field[::CELLS]
u_local = EPS0 * eps_r * e_op ** 2 / 2
assert abs(d_star / d_lim.min() - 1) < 1e-9
assert abs(np.sum(frac * u_local) / u_stack - 1) < 1e-9
assert u_stack < u_own.min()
e_after_short = v_max / d[0]
assert e_after_short > e_bd[0]

fractions_a = [0.01, 0.2, 0.6, 0.8, 0.99]
u_comp = [first_breakdown(np.array([1 - f, f]) * d.sum(), eps_r, e_bd)[1]
          for f in fractions_a]
u_thin_limit = d_lim[1] ** 2 / (2 * EPS0 * eps_r[0])
tiny = first_breakdown(np.array([1 - 1e-5, 1e-5]) * d.sum(), eps_r, e_bd)[1]
assert abs(tiny / u_thin_limit - 1) < 1e-4

# Interface charge chosen so that both layers sit at breakdown together.
sheet = np.diff(d_lim)
v_both = np.sum(e_bd * d)
field_both = solve_stack(v_both, d, eps_r, sheet)[0][::CELLS]
assert np.allclose(field_both, e_bd, rtol=1e-9)
u_stored = np.sum(frac * EPS0 * eps_r * field_both ** 2 / 2)
u_recovered = -work_density(v_both, 0.0, d, eps_r, sheet)
cap = 1 / np.sum(d / (EPS0 * eps_r))
assert abs(u_recovered / (cap * v_both ** 2 / 2 / d.sum()) - 1) < 1e-8
field_left = solve_stack(0.0, d, eps_r, sheet)[0][::CELLS]
u_left = np.sum(frac * EPS0 * eps_r * field_left ** 2 / 2)
assert abs((u_recovered + u_left) / u_stored - 1) < 1e-8

# Breakdown strength growing as thickness^(-n), referred to a 10 nm film.


def scaled_strength(n):
    return e_bd * (d.sum() / d) ** n


n_rough = 0.3
u_scaled = first_breakdown(d, eps_r, scaled_strength(n_rough))[1]
u_layers_scaled = EPS0 * eps_r * scaled_strength(n_rough) ** 2 / 2
n_threshold = brentq(lambda n: first_breakdown(
    d, eps_r, scaled_strength(n))[1] / u_own.max() - 1, 0.0, 0.5)
n_formula = np.log(u_own[1] / u_stack) / (2 * np.log(d.sum() / d[1]))
assert abs(n_threshold - n_formula) < 1e-7
assert u_own.max() < u_scaled < u_layers_scaled.max()

# Tunnelling from a cathode next to layer A (rough barrier and mass).
barrier_ev, mass_ratio, eps_optical, temperature = 3.0, 0.3, 3.0, 358.0
phi, mass, force = barrier_ev * Q, mass_ratio * const.m_e, Q * e_op[1]
tunnel_length = phi / force
assert tunnel_length < d[1]


def wkb_exponent(image):
    """Twice the integrated decay constant, with optional image energy."""
    k_im = image * Q ** 2 / (16 * np.pi * EPS0 * eps_optical)
    root = np.sqrt(phi ** 2 - 4 * force * k_im)
    x1, x2 = (phi - root) / (2 * force), (phi + root) / (2 * force)

    def integrand(t):
        # x = x1 + (x2-x1)*sin(t)^2 removes the square-root end points.
        x = x1 + (x2 - x1) * np.sin(t) ** 2
        height = force * (x - x1) * (x2 - x) / x if image else phi - force * x
        slope = (x2 - x1) * np.sin(2 * t)
        return 2 * np.sqrt(2 * mass * max(height, 0.0)) / HBAR * slope / NM

    return quad(integrand, 0, np.pi / 2)[0] * NM


g_plain, g_image = wkb_exponent(0), wkb_exponent(1)
g_closed = 4 * np.sqrt(2 * mass) * phi ** 1.5 / (3 * HBAR * force)
assert abs(g_plain / g_closed - 1) < 1e-7 and g_image < g_plain
prefactor = Q * force ** 2 / (8 * np.pi * const.h * phi * mass_ratio)
p = 2 * np.sqrt(2 * mass * phi) / (HBAR * force) * const.k * temperature
thermal = p ** 2 * quad(lambda x: np.logaddexp(0, -x) * np.exp(p * x),
                        -100, 100, points=[0], limit=200)[0]
assert abs(thermal / (np.pi * p / np.sin(np.pi * p)) - 1) < 1e-5
j_plain = prefactor * np.exp(-g_plain)
j_full = prefactor * np.exp(-g_image) * thermal
hold_time = d_star / j_full

# Field-dependent permittivity, and Thomas-Fermi screening in two electrodes
# whose electron gas is cut off sharply at the surface. Electron spill-out can
# reverse the sign of this voltage, so it is no general electrode correction.
beta_rough = 1e-19
u_non, films_non = nonlinear_density(frac, eps_r, e_bd, [beta_rough] * 2)
assert u_non < films_non.max()
n_metal = 5e28
fermi = HBAR ** 2 * (3 * np.pi ** 2 * n_metal) ** (2 / 3) / (2 * const.m_e)
screen = np.sqrt(2 * EPS0 * fermi / (3 * Q ** 2 * n_metal))
v_screen = 2 * d_star * screen / EPS0

print(f"Random linear stacks: largest u_stack/u_best = {largest_ratio:.5f}")
print(f"Largest relative error of stack formula = {largest_error:.1e}")
print(f"Ratio to best, identical layers = {same:.6f}")
print(f"Ratio to best, equal u only (eps 10,40; 6,3 MV/cm) = {equal_u:.4f}")
print(f"Ratio to best, equal D only (eps 10,20; 6,3 MV/cm) = {equal_d:.4f}")
print(f"Random trapped charge: largest recovered/u_best = {largest_recovered:.4f}")
print(f"Nonlinear stacks: largest u_stack/u_best = {largest_nonlinear:.4f}")
for i, name in enumerate("HA"):
    print(f"Layer {name}: d = {d[i]/NM:.1f} nm, eps_r = {eps_r[i]:.1f}, "
          f"E_bd = {e_bd[i]/MVCM:.1f} MV/cm")
    print(f"Layer {name}: D limit = {d_lim[i]/UCCM2:.3f} uC/cm2, "
          f"own maximum u = {u_own[i]/JCM3:.2f} J/cm3")
    print(f"Layer {name} in stack: E = {e_op[i]/MVCM:.3f} MV/cm, "
          f"local u = {u_local[i]/JCM3:.2f} J/cm3")
print(f"Stack D at first breakdown = {d_star/UCCM2:.3f} uC/cm2")
print(f"Stack voltage at first breakdown = {v_max:.3f} V")
print(f"Stack maximum energy density = {u_stack/JCM3:.2f} J/cm3")
print(f"Stack maximum energy density = {u_stack/3.6e6:.3f} Wh/L")
print(f"Stack / best film = {u_stack/u_own.max():.4f}")
print(f"Volume average of own maxima = {np.sum(frac*u_own)/JCM3:.2f} J/cm3")
print(f"Field in H if A shorts = {e_after_short/MVCM:.2f} MV/cm")
for f, u in zip(fractions_a, u_comp):
    print(f"Fraction of A = {f:.2f}: stack u = {u/JCM3:.2f} J/cm3")
print(f"Limit of vanishing A layer = {u_thin_limit/JCM3:.2f} J/cm3")
print(f"Interface charge for joint breakdown = {sheet[0]/UCCM2:.3f} uC/cm2")
print(f"Voltage at joint breakdown = {v_both:.2f} V")
print(f"Stored with interface charge = {u_stored/JCM3:.2f} J/cm3")
print(f"Recoverable with interface charge = {u_recovered/JCM3:.2f} J/cm3")
print(f"Left at short circuit = {u_left/JCM3:.3f} J/cm3")
print(f"Assumed thickness exponent n = {n_rough:.2f}")
print(f"Stack u with thickness scaling = {u_scaled/JCM3:.2f} J/cm3")
print(f"Layer A own u at 4 nm, scaled = {u_layers_scaled[1]/JCM3:.2f} J/cm3")
print(f"Exponent where stack equals best 10 nm film = {n_threshold:.4f}")
print(f"Assumed barrier = {barrier_ev:.1f} eV, mass = {mass_ratio:.1f} m_e")
print(f"Assumed optical permittivity of A = {eps_optical:.1f}")
print(f"Tunnelling distance in A = {tunnel_length/NM:.2f} nm")
print(f"WKB exponent: plain {g_plain:.2f}, with image force {g_image:.2f}")
print(f"Thermal factor at {temperature:.0f} K = {thermal:.3f}")
print(f"Tunnel current, plain, 0 K = {j_plain/1e4:.2e} A/cm2")
print(f"Tunnel current, image force, warm = {j_full/1e4:.2e} A/cm2")
print(f"Time to pass stored charge at fixed field = {hold_time*1e3:.3f} ms")
print(f"Assumed nonlinear coefficient = {beta_rough*1e4:.1e} cm2/V2")
print(f"beta*E^2 in A at breakdown = {beta_rough*e_bd[1]**2:.4f}")
print(f"Nonlinear: stack u = {u_non/JCM3:.2f} J/cm3, "
      f"best film = {films_non.max()/JCM3:.2f} J/cm3")
print(f"Assumed electrode carrier density = {n_metal/1e6:.1e} cm^-3")
print(f"Electrode screening length = {screen/NM:.4f} nm")
print(f"Thomas-Fermi drop, two sharp-edged electrodes = {v_screen:.3f} V")
print("success")
```

It prints:

```
Random linear stacks: largest u_stack/u_best = 0.99513
Largest relative error of stack formula = 5.1e-14
Ratio to best, identical layers = 1.000000
Ratio to best, equal u only (eps 10,40; 6,3 MV/cm) = 0.6250
Ratio to best, equal D only (eps 10,20; 6,3 MV/cm) = 0.7500
Random trapped charge: largest recovered/u_best = 0.5997
Nonlinear stacks: largest u_stack/u_best = 0.7342
Layer H: d = 6.0 nm, eps_r = 20.0, E_bd = 5.0 MV/cm
Layer H: D limit = 8.854 uC/cm2, own maximum u = 22.14 J/cm3
Layer H in stack: E = 3.600 MV/cm, local u = 11.48 J/cm3
Layer A: d = 4.0 nm, eps_r = 9.0, E_bd = 8.0 MV/cm
Layer A: D limit = 6.375 uC/cm2, own maximum u = 25.50 J/cm3
Layer A in stack: E = 8.000 MV/cm, local u = 25.50 J/cm3
Stack D at first breakdown = 6.375 uC/cm2
Stack voltage at first breakdown = 5.360 V
Stack maximum energy density = 17.09 J/cm3
Stack maximum energy density = 4.746 Wh/L
Stack / best film = 0.6700
Volume average of own maxima = 23.48 J/cm3
Field in H if A shorts = 8.93 MV/cm
Fraction of A = 0.01: stack u = 11.62 J/cm3
Fraction of A = 0.20: stack u = 14.28 J/cm3
Fraction of A = 0.60: stack u = 19.89 J/cm3
Fraction of A = 0.80: stack u = 22.70 J/cm3
Fraction of A = 0.99: stack u = 25.36 J/cm3
Limit of vanishing A layer = 11.48 J/cm3
Interface charge for joint breakdown = -2.479 uC/cm2
Voltage at joint breakdown = 6.20 V
Stored with interface charge = 23.48 J/cm3
Recoverable with interface charge = 22.86 J/cm3
Left at short circuit = 0.622 J/cm3
Assumed thickness exponent n = 0.30
Stack u with thickness scaling = 29.61 J/cm3
Layer A own u at 4 nm, scaled = 44.19 J/cm3
Exponent where stack equals best 10 nm film = 0.2185
Assumed barrier = 3.0 eV, mass = 0.3 m_e
Assumed optical permittivity of A = 3.0
Tunnelling distance in A = 3.75 nm
WKB exponent: plain 24.30, with image force 22.68
Thermal factor at 358 K = 1.275
Tunnel current, plain, 0 K = 3.06e-03 A/cm2
Tunnel current, image force, warm = 1.97e-02 A/cm2
Time to pass stored charge at fixed field = 0.323 ms
Assumed nonlinear coefficient = 1.0e-15 cm2/V2
beta*E^2 in A at breakdown = 0.0640
Nonlinear: stack u = 18.92 J/cm3, best film = 27.95 J/cm3
Assumed electrode carrier density = 5.0e+22 cm^-3
Electrode screening length = 0.0604 nm
Thomas-Fermi drop, two sharp-edged electrodes = 0.870 V
success
```
